**One residual with six diagonal shifts, compared with full CI**

The program solves h_I + Σ_J A_IJ c_J − Δ_I c_I = 0 for single and double excitations I of a Hartree–Fock determinant. Here h_I couples I to the reference, A is the Hamiltonian minus the reference energy, c_I are the amplitudes, and Δ_I is the shift that distinguishes CISD, CEPA(0), CEPA(1), CEPA(3), ACPF and AQCC. It asserts that the DIIS solutions agree with dense diagonalisation for CISD, ACPF and AQCC, with a direct linear solve for CEPA(0), and with an independent CISD code for planar ethene. It also asserts that the pair-averaged CEPA(1) and CEPA(3) shifts, each divided by the correlation energy of its own method, equal the ACPF and AQCC factors g, and that the derivative of the energy with respect to the shift factor g matches a finite difference. For identical separated electron pairs, CEPA(1), CEPA(3) and ACPF reproduce the exact energy, while CISD loses correlation energy per pair. For C2H4 in STO-3G with eight electrons in ten orbitals, the planar errors relative to full CI range from −3.4 mEh for CEPA(0) to 4.6 mEh for CISD. At a 60° twist the ACPF error grows to −6.1 mEh, while those of AQCC, CEPA(1) and CEPA(3) stay below 1.5 mEh in magnitude.

## Program and output

```python
"""Result under test: CISD, CEPA(0), CEPA(1), CEPA(3), ACPF and AQCC all solve
   <I|H-E0|0> + sum_J <I|H-E0|J> c_J - shift_I c_I = 0,   E = sum_I <0|H|I> c_I,
over single and double excitations I of a Hartree-Fock determinant 0 (energy E0).
Only shift_I differs. For CISD, CEPA(0), ACPF and AQCC it is g*E, with
g = 1, 0, 2/N and (4N-6)/(N(N-1)) for N correlated electrons.
For CEPA(1) and CEPA(3) it is made from spin-orbital pair energies e_ij.
Spin orbitals are ordered with all alpha first, then all beta.
"""
from itertools import combinations
import numpy as np
from scipy import constants
from pyscf import ao2mo, ci, fci, gto, mcscf, scf
from pyscf.fci import cistring


def singles_doubles(n_orb, n_pairs):
    """Occupation rows (reference first) and the emptied spin orbitals.

    Holes are numbered 0..N-1; a single excitation repeats its hole."""
    ref = np.zeros(2 * n_orb, dtype=bool)
    ref[:n_pairs] = True
    ref[n_orb:n_orb + n_pairs] = True
    occ, vir = np.flatnonzero(ref), np.flatnonzero(~ref)
    spin = np.arange(2 * n_orb) // n_orb
    rows, holes = [ref], []
    for i, p in enumerate(occ):
        for a in vir:
            if spin[p] == spin[a]:
                row = ref.copy()
                row[p], row[a] = False, True
                rows.append(row)
                holes.append((i, i))
    for i, j in combinations(range(len(occ)), 2):
        p, q = occ[i], occ[j]
        for a, b in combinations(vir, 2):
            if spin[p] + spin[q] == spin[a] + spin[b]:
                row = ref.copy()
                row[[p, q]] = False
                row[[a, b]] = True
                rows.append(row)
                holes.append((i, j))
    return np.array(rows), np.array(holes)


def hamiltonian(dets, h, eri):
    """Slater-Condon matrix; eri holds spatial integrals (pq|rs)."""
    one = np.kron(np.eye(2), h)
    coulomb = np.kron(np.eye(2), np.kron(np.eye(2), eri).T)
    two = coulomb.transpose(0, 2, 1, 3)
    two = two - two.transpose(0, 1, 3, 2)
    mean_field = np.einsum('pkrk->prk', two)
    occ = dets.astype(float)
    below = np.cumsum(dets, axis=1) - dets.astype(int)
    rank_of = np.rint(occ[0].sum() - occ @ occ.T).astype(int)
    pair_diag = np.einsum('ppk->pk', mean_field)
    H = np.diag(occ @ one.diagonal()
                + 0.5 * ((occ @ pair_diag) * occ).sum(axis=1))
    for rank in (1, 2):
        I, J = np.nonzero(np.triu(rank_of == rank))
        p = np.nonzero(dets[I] & ~dets[J])[1].reshape(-1, rank)
        r = np.nonzero(dets[J] & ~dets[I])[1].reshape(-1, rank)
        passed = (below[I[:, None], p].sum(axis=1)
                  + below[J[:, None], r].sum(axis=1))
        if rank == 1:
            p, r = p[:, 0], r[:, 0]
            common = occ[I] * occ[J]
            value = one[p, r] + (mean_field[p, r] * common).sum(axis=1)
        else:
            value = two[p[:, 0], p[:, 1], r[:, 0], r[:, 1]]
        value = value * (1 - 2 * (passed % 2))
        H[I, J] = value
        H[J, I] = value
    return H


def diagonal_shift(rule, contributions, holes, n_el):
    """rule is the number g, or the name of a pair-energy method."""
    if not isinstance(rule, str):
        return rule * contributions.sum() * np.ones(len(holes))
    i, j = holes.T
    double = i != j
    pair = np.zeros((n_el, n_el))
    np.add.at(pair, (i[double], j[double]), contributions[double])
    pair = pair + pair.T
    orbital = pair.sum(axis=1)
    if rule == "CEPA(1)":
        return 0.5 * (orbital[i] + orbital[j])
    assert rule == "CEPA(3)"
    return np.where(double, orbital[i] + orbital[j] - pair[i, j], orbital[i])


def solve(H, holes, n_el, rule, diis=True, tol=1e-9, max_iter=300):
    """Return energy, amplitudes, residual evaluations, largest residual."""
    A = H - H[0, 0] * np.eye(len(H))
    coupling, block = A[1:, 0], A[1:, 1:]
    c = np.zeros(len(coupling))
    trials, errors = [], []
    for iteration in range(1, max_iter + 1):
        shift = diagonal_shift(rule, coupling * c, holes, n_el)
        residual = coupling + block @ c - shift * c
        size = np.abs(residual).max()
        energy = coupling @ c
        if size < tol or size > 1e6:
            break
        c = c - residual / (block.diagonal() - shift)
        if diis:
            trials = (trials + [c])[-8:]
            errors = (errors + [residual])[-8:]
            if len(trials) > 1:
                de = np.array(errors[:-1]) - errors[-1]
                dc = np.array(trials[:-1]) - trials[-1]
                weight = np.linalg.lstsq(de.T, -errors[-1], rcond=None)[0]
                c = trials[-1] + weight @ dc
    if diis:
        assert size < tol, (rule, size)
    return energy, c, iteration, size


def method_rules(n_el):
    return {"CISD": 1.0, "CEPA(0)": 0.0, "CEPA(1)": "CEPA(1)",
            "CEPA(3)": "CEPA(3)", "ACPF": 2 / n_el,
            "AQCC": (4 * n_el - 6) / (n_el * (n_el - 1))}


def functional_root(H, g):
    """Stationary quotient <H-E0>/(c0^2 + g*sum c^2), by diagonalization."""
    A = H - H[0, 0] * np.eye(len(H))
    scale = np.full(len(H), np.sqrt(g))
    scale[0] = 1.0
    values, vectors = np.linalg.eigh(A / np.outer(scale, scale))
    vectors = vectors / scale[:, None]
    reference_weight = vectors[0]**2 / (vectors**2).sum(axis=0)
    return values[np.argmax(reference_weight)]


def spin_squared(dets, vector):
    """<S^2> of an Ms=0 vector as the squared norm after spin raising."""
    n = dets.shape[1] // 2
    raised = {}
    for det, coefficient in zip(dets, vector):
        for p in np.flatnonzero(det[n:] & ~det[:n]):
            new = det.copy()
            passed = int(new[:n + p].sum())
            new[n + p] = False
            passed += int(new[:p].sum())
            new[p] = True
            key = new.tobytes()
            raised[key] = raised.get(key, 0.0) + (-1)**passed * coefficient
    return sum(x * x for x in raised.values()) / (vector @ vector)


def separated_pairs(m, angle_degrees, t, U):
    """m non-interacting electron pairs, two orbitals each, Brillouin obeyed."""
    x = np.radians(angle_degrees)
    C = np.array([[np.cos(x), -np.sin(x)], [np.sin(x), np.cos(x)]])
    v = U * np.einsum('xp,xq,xr,xs->pqrs', C, C, C, C)
    h = np.array([[-t, -v[0, 1, 0, 0]], [-v[0, 1, 0, 0], t]])
    eri = np.zeros((2 * m,) * 4)
    for f in range(m):
        s = slice(2 * f, 2 * f + 2)
        eri[s, s, s, s] = v
    order = list(range(0, 2 * m, 2)) + list(range(1, 2 * m, 2))
    h = np.kron(np.eye(m), h)[np.ix_(order, order)]
    eri = eri[np.ix_(order, order, order, order)]
    dets, holes = singles_doubles(2 * m, m)
    return hamiltonian(dets, h, eri), holes


# Separated two-level pairs: closed quadratic solution and exact additivity.
t, U = 1.0, 2.0
D, K = 4 * t, U / 2
exact_pair = (D - np.sqrt(D**2 + 4 * K**2)) / 2
print(f"Pair model: t = {t:.1f}, U = {U:.1f}; D = {D:.1f}, K = {K:.1f} (t)")
print(f"Exact correlation energy of one pair: {exact_pair:.6f} t")
print("Correlation energy per pair (t), for m separated pairs:")
print("m  CISD      CEPA(0)   CEPA(1)   CEPA(3)   ACPF      AQCC")
for m in range(1, 5):
    H, holes = separated_pairs(m, 45, t, U)
    per_pair = []
    for name, rule in method_rules(2 * m).items():
        energy = solve(H, holes, 2 * m, rule)[0]
        if isinstance(rule, str):
            expected = m * exact_pair
        elif rule == 0:
            expected = -m * K**2 / D
        else:
            expected = (D - np.sqrt(D**2 + 4*rule*m*K**2)) / (2*rule)
        assert abs(energy - expected) < 1e-7, (m, name)
        per_pair.append(energy / m)
    print(m, " ".join(f"{e:9.6f}" for e in per_pair))
m_large = 10000
g_large = method_rules(2 * m_large)["AQCC"]
aqcc_large = (D - np.sqrt(D**2 + 4*g_large*m_large*K**2)) / (2*g_large*m_large)
cisd_large = (D - np.sqrt(D**2 + 4 * m_large * K**2)) / (2 * m_large)
aqcc_limit = (D - np.sqrt(D**2 + 8 * K**2)) / 4
assert abs(aqcc_large - aqcc_limit) < 1e-5
print(f"AQCC per pair, limit of many pairs: {aqcc_limit:.6f} t")
print(f"CISD per pair at m = {m_large}: {cisd_large:.6f} t")

# Unequal site weights make the single excitations take part.
H_one, _ = separated_pairs(1, 35, t, U)
exact_one = np.linalg.eigvalsh(H_one)[0] - H_one[0, 0]
H, holes = separated_pairs(3, 35, t, U)
for name in ("CEPA(1)", "CEPA(3)", "ACPF"):
    energy, c, _, _ = solve(H, holes, 6, method_rules(6)[name])
    assert abs(energy - 3 * exact_one) < 1e-7, name
    assert np.abs(c[holes[:, 0] == holes[:, 1]]).max() > 1e-3

# Ethene: chosen geometry, twisted about the carbon-carbon axis.
r_cc, r_ch, hch = 1.34, 1.09, 117.0
n_orb, n_el = 10, 8
angles = (0, 30, 60)
rules = method_rules(n_el)
dets, holes = singles_doubles(n_orb, n_el // 2)
bits = 1 << np.arange(n_orb)
strings = cistring.make_strings(range(n_orb), n_el // 2)
address = {int(s): k for k, s in enumerate(strings)}
row_a = [address[int(d[:n_orb].astype(int) @ bits)] for d in dets]
row_b = [address[int(d[n_orb:].astype(int) @ bits)] for d in dets]
errors = {name: [] for name in rules}
counts = {name: [] for name in rules}
hf_energy, fci_corr, weights, g_effective = [], [], [], []

for angle in angles:
    half = np.radians(hch / 2)
    z, rho = r_cc / 2 + r_ch * np.cos(half), r_ch * np.sin(half)
    w = np.radians(angle)
    x2, y2 = rho * np.cos(w), rho * np.sin(w)
    atoms = [("C", (0, 0, -r_cc / 2)), ("C", (0, 0, r_cc / 2)),
             ("H", (rho, 0, -z)), ("H", (-rho, 0, -z)),
             ("H", (x2, y2, z)), ("H", (-x2, -y2, z))]
    mol = gto.M(atom=atoms, basis="sto-3g", unit="Angstrom", verbose=0)
    mf = scf.RHF(mol)
    mf.conv_tol, mf.conv_tol_grad = 1e-12, 1e-8
    mf.kernel()
    assert mf.converged
    space = mcscf.CASCI(mf, n_orb, n_el)
    h, e_core = space.get_h1eff()
    eri = ao2mo.restore(1, space.get_h2eff(), n_orb)
    H = hamiltonian(dets, h, eri)
    assert abs(H[0, 0] + e_core - mf.e_tot) < 1e-8
    A = H - H[0, 0] * np.eye(len(H))

    full = fci.direct_spin1.FCI()
    full.conv_tol, full.max_cycle = 1e-12, 100
    e_full, ci_vector = full.kernel(h, eri, n_orb, (n_el//2, n_el//2))
    assert full.converged
    corr = e_full - H[0, 0]
    part = ci_vector[row_a, row_b]
    weights.append(part[0]**2)
    c_full = part[1:] / part[0]
    assert abs(A[0, 1:] @ c_full - corr) < 1e-5
    left = c_full @ (A[1:, 0] + A[1:, 1:] @ c_full)
    g_effective.append(left / (corr * (c_full @ c_full)))
    hf_energy.append(mf.e_tot)
    fci_corr.append(corr)

    results = {name: solve(H, holes, n_el, rule)
               for name, rule in rules.items()}
    energy = {name: result[0] for name, result in results.items()}
    for name in rules:
        errors[name].append(1000 * (energy[name] - corr))
        counts[name].append(results[name][2])
    for name in ("CISD", "ACPF", "AQCC"):
        assert abs(functional_root(H, rules[name]) - energy[name]) < 1e-7
    linear = np.linalg.solve(A[1:, 1:], -A[1:, 0])
    assert abs(A[0, 1:] @ linear - energy["CEPA(0)"]) < 1e-7
    assert (energy["CEPA(0)"] < energy["ACPF"]
            < energy["AQCC"] < energy["CISD"])
    assert energy["CISD"] > corr

    if angle == 0:
        other = ci.CISD(mf, frozen=(mol.nelectron - n_el) // 2)
        other.conv_tol = 1e-10
        other.kernel()
        assert abs(other.e_corr - energy["CISD"]) < 1e-6

        g, c = rules["ACPF"], results["ACPF"][1]
        step = 1e-3
        slope = (solve(H, holes, n_el, g + step)[0]
                 - solve(H, holes, n_el, g - step)[0]) / (2 * step)
        norm = c @ c
        slope_formula = -energy["ACPF"] * norm / (1 + g * norm)
        assert abs(slope - slope_formula) < 1e-5

        double_rows = np.flatnonzero(holes[:, 0] != holes[:, 1])
        _, first = np.unique(holes[double_rows], axis=0, return_index=True)
        unique_pairs = double_rows[first]
        average = {}
        for name, partner in (("CEPA(1)", "ACPF"), ("CEPA(3)", "AQCC")):
            contribution = A[0, 1:] * results[name][1]
            shift = diagonal_shift(name, contribution, holes, n_el)
            average[name] = shift[unique_pairs].mean() / energy[name]
            assert abs(average[name] - rules[partner]) < 1e-6

        spin = {name: spin_squared(dets, np.r_[1.0, results[name][1]])
                for name in ("ACPF", "CEPA(1)", "CEPA(3)")}
        assert spin["ACPF"] < 1e-12 and spin["CEPA(1)"] < 1e-12
        assert spin["CEPA(3)"] > 1e-9

        turn = np.eye(n_orb)
        turn[2:4, 2:4] = np.array([[1, -1], [1, 1]]) / np.sqrt(2)
        h_turn = turn.T @ h @ turn
        eri_turn = np.einsum('pqrs,pa,qb,rc,sd->abcd', eri,
                             turn, turn, turn, turn, optimize=True)
        H_turn = hamiltonian(dets, h_turn, eri_turn)
        change = {name: solve(H_turn, holes, n_el, rules[name])[0]
                  - energy[name] for name in ("ACPF", "CEPA(1)")}
        assert abs(change["ACPF"]) < 1e-7
        assert abs(change["CEPA(1)"]) > 1e-6

        plain = solve(H, holes, n_el, rules["ACPF"], diis=False)
        assert plain[2] > results["ACPF"][2]

assert abs(errors["ACPF"][0]) < abs(errors["CISD"][0])


def row(values, digits):
    return " ".join(f"{value:.{digits}f}" for value in values)


print(f"C2H4, STO-3G: CC {r_cc} A, CH {r_ch} A, HCH {hch} deg")
print(f"Correlated: {n_el} electrons, {n_orb} orbitals")
print(f"Determinants: SD space {len(dets)}, full CI {ci_vector.size}")
print(f"Factor g: ACPF {rules['ACPF']:.6f}, AQCC {rules['AQCC']:.6f}")
print("Three values per line below: twist 0, 30, 60 degrees")
print("Hartree-Fock energy (Eh):", row(hf_energy, 6))
print("Full-CI correlation energy (Eh):", row(fci_corr, 6))
print("Reference weight in full CI:", row(weights, 4))
print("Effective g from full CI:", row(g_effective, 3))
for name in rules:
    print(f"{name} minus full CI (mEh):", row(errors[name], 3))
for name in rules:
    print(f"{name} residual evaluations, DIIS:", *counts[name])
print("Planar molecule only, from here on:")
print(f"ACPF without DIIS: {plain[2]} evaluations (cap 300)")
print(f"ACPF without DIIS, last max residual: {plain[3]:.1e} Eh")
print(f"ACPF sum of squared amplitudes: {norm:.6f}")
print(f"ACPF dE/dg, finite difference: {slope:.6f} Eh")
print(f"ACPF dE/dg, formula: {slope_formula:.6f} Eh")
print(f"Mean CEPA(1) pair shift / E: {average['CEPA(1)']:.6f}")
print(f"Mean CEPA(3) pair shift / E: {average['CEPA(3)']:.6f}")
print(f"<S^2> of spin-orbital CEPA(3): {spin['CEPA(3)']:.2e}")
print("Energy change on 45 deg mixing of top two occupied orbitals:")
print(f"  CEPA(1): {1000 * change['CEPA(1)']:.4f} mEh")
print(f"  ACPF below 1e-4 mEh: {abs(change['ACPF']) < 1e-7}")
hartree = constants.physical_constants["Hartree energy"][0]
to_kj_mol = hartree * constants.N_A / 1000
for name in ("CISD", "ACPF", "AQCC"):
    print(f"{name} minus full CI: "
          f"{errors[name][0] / 1000 * to_kj_mol:.2f} kJ/mol")
print("all assertions hold")
```

Printed output:

```
Pair model: t = 1.0, U = 2.0; D = 4.0, K = 1.0 (t)
Exact correlation energy of one pair: -0.236068 t
Correlation energy per pair (t), for m separated pairs:
m  CISD      CEPA(0)   CEPA(1)   CEPA(3)   ACPF      AQCC
1 -0.236068 -0.250000 -0.236068 -0.236068 -0.236068 -0.236068
2 -0.224745 -0.250000 -0.236068 -0.236068 -0.236068 -0.228286
3 -0.215250 -0.250000 -0.236068 -0.236068 -0.236068 -0.226844
4 -0.207107 -0.250000 -0.236068 -0.236068 -0.236068 -0.226236
AQCC per pair, limit of many pairs: -0.224745 t
CISD per pair at m = 10000: -0.009802 t
C2H4, STO-3G: CC 1.34 A, CH 1.09 A, HCH 117.0 deg
Correlated: 8 electrons, 10 orbitals
Determinants: SD space 805, full CI 44100
Factor g: ACPF 0.250000, AQCC 0.464286
Three values per line below: twist 0, 30, 60 degrees
Hartree-Fock energy (Eh): -77.071911 -77.047177 -76.973930
Full-CI correlation energy (Eh): -0.100955 -0.104213 -0.118381
Reference weight in full CI: 0.9219 0.9124 0.8569
Effective g from full CI: 0.372 0.406 0.528
CISD minus full CI (mEh): 4.635 5.061 7.335
CEPA(0) minus full CI (mEh): -3.401 -4.432 -13.293
CEPA(1) minus full CI (mEh): 0.187 -0.115 -1.166
CEPA(3) minus full CI (mEh): 1.209 1.314 1.456
ACPF minus full CI (mEh): -1.098 -1.642 -6.099
AQCC minus full CI (mEh): 0.699 0.493 -1.364
CISD residual evaluations, DIIS: 13 13 13
CEPA(0) residual evaluations, DIIS: 13 13 14
CEPA(1) residual evaluations, DIIS: 13 13 14
CEPA(3) residual evaluations, DIIS: 13 13 14
ACPF residual evaluations, DIIS: 13 13 13
AQCC residual evaluations, DIIS: 13 13 14
Planar molecule only, from here on:
ACPF without DIIS: 30 evaluations (cap 300)
ACPF without DIIS, last max residual: 6.3e-10 Eh
ACPF sum of squared amplitudes: 0.087546
ACPF dE/dg, finite difference: 0.008743 Eh
ACPF dE/dg, formula: 0.008743 Eh
Mean CEPA(1) pair shift / E: 0.250000
Mean CEPA(3) pair shift / E: 0.464286
<S^2> of spin-orbital CEPA(3): 1.65e-08
Energy change on 45 deg mixing of top two occupied orbitals:
  CEPA(1): -0.8592 mEh
  ACPF below 1e-4 mEh: True
CISD minus full CI: 12.17 kJ/mol
ACPF minus full CI: -2.88 kJ/mol
AQCC minus full CI: 1.84 kJ/mol
all assertions hold
```
